# Does spin–orbit coupling really switch off the Jahn–Teller energy of a ²E state?

I am modelling the PbV⁻ centre in diamond as a ²E state coupled linearly to one doubly degenerate vibration. With force constant $K$, coupling constant $F$, distortion amplitude $\rho$ and spin–orbit splitting $\Delta$, I get the surfaces

$$V_\pm=\tfrac12K\rho^2\pm\sqrt{F^2\rho^2+\Delta^2/4}.$$

Writing $E_{JT}=\tfrac12F^2/K$, I find that the lower surface has a circular trough, with radius and stabilisation given by

$$\rho_0^2=\frac{F^2}{K^2}-\frac{\Delta^2}{4F^2},\qquad S_0=E_{JT}\left(1-\frac{\Delta}{4E_{JT}}\right)^2 .$$

The geometric phase round the trough has magnitude $\pi(1-\Delta/4E_{JT})$. For $\Delta\ge4E_{JT}$ there is no trough and $S_0=0$.

The vibrational frequency appears nowhere in this. What assumption made it drop out, what is the first correction without that assumption, and how large is it for a centre like mine?

## Answer

You have assumed static nuclei: the energy of the state was identified with the minimum of a potential surface. Restoring the nuclear kinetic energy adds a stabilisation of first order in the vibrational quantum $\hbar\omega$. This term lies between $\hbar\omega/2$ and $\hbar\omega$ below the threshold $\Delta=4E_{JT}$, and it stays positive above it.

### Model and conventions

I keep your other premises: one harmonic mode pair, linear coupling, and a spin–orbit term that is diagonal in the spin projection and independent of the distortion. The mode has polar coordinates $(\rho,\phi)$, mass $M$ and frequency $\omega=\sqrt{K/M}$, and $F$ and $\Delta$ are positive. The two spin projections give time-reversed copies of one problem, so it is enough to treat one.

In the basis of the two orbital states of opposite angular momentum, with the lower spin–orbit level first,

$$H=-\frac{\hbar^2}{2M}\nabla^2+\tfrac12K\rho^2+\begin{pmatrix}-\Delta/2&F\rho e^{-i\phi}\\F\rho e^{i\phi}&\Delta/2\end{pmatrix}.$$

This commutes with $J=-i\partial_\phi+\sigma_z/2$, where $\sigma_z$ is the Pauli matrix in the orbital basis. At $F=0$ the ground state has $J=1/2$ and energy $\hbar\omega-\Delta/2$. Let $E_0$ be the lowest level with $J=1/2$ at finite $F$, and define the stabilisation as the energy gained by switching on the coupling:

$$S=\hbar\omega-\frac{\Delta}{2}-E_0 .$$

Introduce the dimensionless quantities

$$r=\frac{K\rho}{F},\qquad x=\frac{\Delta}{4E_{JT}},\qquad \eta=\frac{\hbar\omega}{E_{JT}}.$$

With the Laplacian now taken in the scaled coordinates,

$$\frac{H}{E_{JT}}=-\frac{\eta^2}{4}\nabla^2+r^2+2\begin{pmatrix}-x&re^{-i\phi}\\re^{i\phi}&x\end{pmatrix}.$$

### Where the assumption enters

The problem has two parameters, $x$ and $\eta$. Your result is the limit $\eta\to0$ at fixed $x$, which means $M\to\infty$ at fixed $K$, $F$ and $\Delta$. The first term then drops out, and the matrix can be diagonalised at each point separately. With $w=\sqrt{r^2+x^2}$, the lower surface is

$$v(r)=r^2-2w=(w-1)^2-1-x^2 .$$

For $x<1$ the minimum is at $w=1$, so that $r_0^2=1-x^2$. It lies below $v(0)=-2x$ by $(1-x)^2$, which is your $S_0$ in units of $E_{JT}$. For $x\ge1$ the constraint $w\ge x$ puts the minimum at the origin.

The lower electronic state is

$$\chi=\begin{pmatrix}\cos(\theta/2)\\-e^{i\phi}\sin(\theta/2)\end{pmatrix},\qquad\cos\theta=\frac{x}{w},\quad\sin\theta=\frac{r}{w}.$$

With $a=\sin^2(\theta/2)$, its geometric phase on a circle traversed with increasing $\phi$ is

$$i\oint\langle\chi|\partial_\phi\chi\rangle\,d\phi=-2\pi a=-\pi(1-\cos\theta).$$

On the trough $\cos\theta=x$, which gives your magnitude $\pi(1-x)$.

### Restoring the kinetic energy

Write the state as $f(r)e^{im\phi}\chi$ with integer $m$, so that $J=m+1/2$. Projecting the Schrödinger equation onto $\chi$ gives

$$\left[-\frac{\eta^2}{4}\frac1r\frac{d}{dr}r\frac{d}{dr}+v+U_m\right]f=\frac{E}{E_{JT}}f,$$

$$U_m=\frac{\eta^2}{4}\left[\frac{(m+a)^2+a(1-a)}{r^2}+\frac{\theta'^2}{4}\right],$$

where a prime means $d/dr$. The geometric phase appears in the shift of $m$ by $a$. The other two terms in $U_m$ form the diagonal Born–Huang correction. Since $0\le a<1/2$, the potential $U_m$ is lowest for $m=0$, and $U_0$ is finite at the origin.

Finite mass therefore has three effects, which can be ordered in $\eta$ at fixed $x\ne1$.

1. **Zero-point motion on $v$.** A minimum of curvature $v''$ has the vibrational quantum $\eta\sqrt{v''/2}$, and the wavefunction has a width of order $\eta^{1/2}$. The energy is of order $\eta$.
2. **The potential $U_0$.** It contributes at order $\eta^2$.
3. **Mixing with the upper surface**, which the projection discarded. The leading coupling term is $\eta^2\theta'f'/4$. It is of order $\eta^{3/2}$, because differentiating $f$ brings a factor of order $\eta^{-1/2}$. Across the gap $4w$ it shifts the level in second-order perturbation theory by an amount of order $\eta^3$.

The first correction is thus the change in zero-point energy between the uncoupled oscillator and the lower surface.

### The first correction

**Below threshold, $x<1$.** The radial curvature is $v''=2-2x^2/w^3$, which equals $2(1-x^2)$ on the trough. The radial mode therefore has the quantum $\hbar\omega\sqrt{1-x^2}$.

The substitution $f=u/\sqrt r$ turns the radial equation into a one-dimensional one with an extra potential $-\eta^2/16r^2$. That term, the quartic term of $v$ in first order and the cubic term in second order each contribute at order $\eta^2$. Hence

$$\frac{E_0}{E_{JT}}=-1-x^2+\frac{\eta}{2}\sqrt{1-x^2}+O(\eta^2).$$

Inserting this in the definition of $S$ gives $S=S_0+S_1+O(\eta^2E_{JT})$, with

$$\boxed{S_1=\hbar\omega\left(1-\tfrac12\sqrt{1-x^2}\right),\qquad x<1.}$$

The uncoupled oscillator has two zero-point energies of $\hbar\omega/2$. One is lost at this order because the angular vibration has become a rotation. The other is reduced because spin–orbit coupling softens the radial vibration.

The expansion treats the wavefunction as a thin ring. Its radial variance is $\delta r^2=\eta/(4\sqrt{1-x^2})$, so the premise is

$$\varepsilon=\frac{\delta r^2}{r_0^2}=\frac{\eta}{4(1-x^2)^{3/2}}\ll1 .$$

**Above threshold, $x>1$.** Expanding about the origin,

$$v=-2x+\left(1-\frac1x\right)r^2+\frac{r^4}{4x^3}+\dots$$

Both modes now have the quantum $\hbar\omega\sqrt{1-1/x}$, and together they carry a zero-point energy equal to one such quantum. Therefore

$$\boxed{S_1=\hbar\omega\left(1-\sqrt{1-\frac1x}\right),\qquad x>1.}$$

The coupling no longer displaces the minimum, but it still softens the well. For large $\Delta$ the stabilisation falls off as $2E_{JT}\hbar\omega/\Delta$.

The next term follows from the same expansion. The Gaussian ground state has $\langle r^4\rangle=\eta^2/[2(1-1/x)]$, so the quartic term raises the level by $\eta^2/[8x^2(x-1)]$. Adding $U_0(0)=\eta^2/8x^2$ gives

$$S_2=-\frac{(\hbar\omega)^2}{8E_{JT}\,x(x-1)} .$$

The premise on this side is that $|S_2|$ is small compared with both $S_1$ and the harmonic quantum $\hbar\omega\sqrt{1-1/x}$. The second condition reads $\eta\ll8\sqrt{x}\,(x-1)^{3/2}$.

**At threshold, $x=1$.** Both premises fail as $x\to1$ at fixed $\eta$, because the curvature vanishes. At $x=1$ the well is $v=-2+r^4/4+\dots$, and the substitution $r=\eta^{1/3}y$ makes the kinetic and quartic terms both proportional to $\eta^{4/3}$. Thus

$$S=\hbar\omega-O(\eta^{4/3}E_{JT}).$$

The first-order term is $S_1=\hbar\omega$, the common limit of the two boxed formulas. It is largest at the point where the static stabilisation vanishes.

### A check that does not expand in η

Let $b_\pm$ annihilate circular vibrational quanta, with occupation numbers $n_\pm$ and vibrational angular momentum $n_+-n_-$. Then

$$F\rho e^{i\phi}=\sqrt{2E_{JT}\hbar\omega}\,\bigl(b_+^\dagger+b_-\bigr).$$

The states with $J=1/2$ form a chain, $(n_+,n_-)=(0,0),(1,0),(1,1),(2,1),\dots$, in which the first and second orbital states alternate. Label them by $n=n_++n_-$ and measure energies from $\hbar\omega-\Delta/2$. The Hamiltonian is then tridiagonal:

$$H_{nn}=n\hbar\omega+\frac{1-(-1)^n}{2}\Delta,\qquad H_{n,n+1}=\sqrt{2E_{JT}\hbar\omega\left(\lfloor n/2\rfloor+1\right)}.$$

Its lowest eigenvalue is $-S$. This matrix contains both surfaces and the coupling between them.

Two bounds follow. Keeping the first two states of the chain gives a lower bound $S_L$ by the variational principle. The kinetic energy is non-negative, so $E_0$ cannot lie below the minimum of $V_-$, and this gives an upper bound:

$$S_L=\sqrt{\frac{(\Delta+\hbar\omega)^2}{4}+2E_{JT}\hbar\omega}-\frac{\Delta+\hbar\omega}{2}\;\le\;S\;\le\;S_0+\hbar\omega .$$

Since $S_L>0$, no finite spin–orbit splitting removes the stabilisation when the mass is finite.

### Size in a model of the PbV⁻ centre

The parameters below are assumed round values, so the results belong to the model and are not measured properties of the centre. I assume $\hbar\omega$ = 80 meV. This is 0.48 times the transverse optical phonon energy of diamond, 165 meV (compiled value 1332 cm⁻¹, arXiv:cond-mat/0412643).

For the main case, A, I assume $E_{JT}$ = 100 meV and $\Delta$ = 250 meV. Then $x$ = 0.625 and $\eta$ = 0.80, and the two terms are

- the static stabilisation, $S_0$ = 14.1 meV;
- the first correction, $S_1$ = 48.8 meV.

The correction is 3.5 times the term it corrects. With an assumed mode mass of 12 amu, the trough radius is 0.081 Å and the root-mean-square radial width is 0.053 Å. This gives $\varepsilon$ = 0.42, so the ring is not thin and the series needs checking against the matrix.

The table adds three assumed variants at the same $\hbar\omega$: B lies at threshold, C lies above it with an assumed $\Delta$ = 800 meV, and D has an assumed weaker coupling $E_{JT}$ = 20 meV and an assumed smaller splitting $\Delta$ = 40 meV. The last column comes from the chain cut at 40 states. Cutting it at 30 states changes those entries by less than one part in a million. All energies are in meV.

| Case | $E_{JT}$ | $\Delta$ | $x$ | $S_0$ | $S_0+S_1$ | $S_L$ | $S$ (matrix) |
|---|---|---|---|---|---|---|---|
| A | 100 | 250 | 0.625 | 14.1 | 62.8 | 42.9 | 57.7 |
| B | 100 | 400 | 1 | 0 | 80.0 | 31.3 | 39.3 |
| C | 100 | 800 | 2 | 0 | 23.4 | 17.8 | 20.2 |
| D | 20 | 40 | 0.500 | 5.0 | 50.4 | 22.5 | 25.4 |

In case A the static formula gives 24% of the stabilisation, while the corrected formula overshoots by 8.9%. In case C the static formula gives zero and the corrected one overshoots by 16%. Including $S_2$ there gives 19.4 meV.

In case B the first-order value coincides with the upper bound and is 2.0 times the matrix result. In case D, $\varepsilon$ = 1.5, which violates the thin-ring premise. The first-order value is then further from the matrix result than the static one is, whereas the two-state bound recovers 88% of it.

To check the coefficient of $S_1$ itself, lower the quantum to an assumed 5 meV and keep the other parameters. The ratio $(S-S_0)/S_1$, with $S$ from the matrix, becomes 1.010 in case A and 0.990 in case C. Both are close to the limit 1 that the expansion predicts.

Finally, $S_1\ge\hbar\omega/2$ up to threshold and $S_0=0$ beyond it. The first correction therefore exceeds the static term whenever

$$\Delta>4E_{JT}\left(1-\sqrt{\frac{\hbar\omega}{2E_{JT}}}\right).$$

For the coupling and frequency of case A, this condition is $\Delta$ > 147 meV, against a threshold of 400 meV. The threshold $\Delta=4E_{JT}$ marks the disappearance of the trough from the lower surface, but the vibronic level of this model is still stabilised there by 39.3 meV.